**Strong-collision activation: six classical oscillators against one**

The program tests the probability $P_s=e^{-x}\sum_{j<s}x^j/j!$ that $s$ classical oscillators hold at least the energy $E_0$, where $x=E_0/k_BT$. For $s=6$ and $x=20$ the leading term exceeds the one-oscillator value $e^{-x}$ by a factor of 26,667, and the full sum exceeds it by a factor of 34,888. The program asserts agreement of the one-oscillator result with a phase-space integral, and of the six-oscillator result with reweighted random sampling to within 2 %. It also asserts the mean flight time between two walls, the slope energy at fixed $E_0$, the energy-sharing law at $E=2E_0$, and the fast and slow limits of the reaction chance per wall visit. The quantum ratio is compared with a direct convolution of level populations and with its classical limit. For a model molecule in a 10 µm trench at 500 K, the output gives activation rates of 0.0335 s⁻¹ for one oscillator and 1170 s⁻¹ for six with the full sum. About a third of the activated molecules react before the next wall visit when the attempt rate is $10^{13}$ s⁻¹. With the threshold counted from the vibrational ground level, quantized vibrations lower the ratio to about 14,000 for quanta of $0.5\,k_BT$ and to about 1,560 for quanta of $2\,k_BT$.

## Numerical verification

```python
"""Strong-collision activation of a molecule with s classical oscillators.

Result under test: the chance that a Boltzmann redraw puts at least E0 into
s oscillators is P_s = exp(-x) * sum_{j<s} x^j/j!, with x = E0/(kB T).
Its leading term x^(s-1) exp(-x)/(s-1)! exceeds the one-oscillator chance
exp(-x) by a factor x^(s-1)/(s-1)!, about 27,000 for s = 6 and x = 20.
Activation rate = (collision rate) * P_s. In the example the collisions are
visits to the two walls of a trench of width w.
"""
import numpy as np
from math import factorial, exp, sqrt, pi, log
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.special import erfc, gammaincc, comb

s = 6
x = 20.0


def leading_ratio(x_value, modes):
    return x_value**(modes - 1) / factorial(modes - 1)


def full_ratio(x_value, modes):
    return sum(x_value**j / factorial(j) for j in range(modes))


lead = leading_ratio(x, s)
full = full_ratio(x, s)
p_one = exp(-x)
p_lead = lead * p_one
p_full = full * p_one

# One oscillator: integrate over position and momentum for two stiffnesses.
for stiffness in (0.3, 5.0):
    turning = sqrt(2 * x / stiffness)

    def integrand(q):
        potential = 0.5 * stiffness * q * q
        weight = sqrt(stiffness / (2 * pi)) * exp(-potential)
        return weight * erfc(sqrt(max(x - potential, 0.0)))

    inside = 2 * quad(integrand, 0, turning, epsabs=0, epsrel=1e-9,
                      limit=200)[0]
    assert abs((inside + erfc(sqrt(x))) / p_one - 1) < 1e-5

# Six oscillators: sample 12 square terms from a hotter distribution and
# reweight to the true temperature, so that the rare tail is well sampled.
rng = np.random.default_rng(12345)
normals = rng.standard_normal((1_000_000, 2 * s))
squares = normals**2
half_sum = 0.5 * squares.sum(axis=1)
heat = x / s
energy = heat * half_sum
weights = heat**s * np.exp(-energy * (1 - 1 / heat))
p_sampled = np.mean(weights * (energy >= x))
assert abs(p_sampled / p_full - 1) < 0.02      # sampling error near 0.3 %
assert abs(gammaincc(s, x) / p_full - 1) < 1e-10
assert round(lead, -3) == 27000


# Correction to the leading term, from the tail integral.
def correction(x_value):
    return quad(lambda z: (1 + z / x_value)**(s - 1) * exp(-z), 0, np.inf)[0]


assert abs(correction(x) / (full / lead) - 1) < 1e-7
assert abs((correction(200.0) - 1) / ((s - 1) / 200.0) - 1) < 0.03

# Chance that one chosen oscillator holds E0 when the total energy is 2 E0.
share = 0.5 * (squares[:, 0] + squares[:, 1]) / half_sum
assert abs(np.mean(share >= 0.5) / 0.5**(s - 1) - 1) < 0.04
del normals, squares, half_sum, energy, weights, share

# Example parameters in SI units.
temperature = 500.0
width = 10e-6
mass = 100 * const.atomic_mass
pressure = 0.1 * const.torr
diameter = 0.7e-9
attempt = 1e13
binding = 0.4 * const.e
visits = 1000
kT = const.k * temperature
threshold = x * kT

# Wall-collision rate, tested with the flux-weighted mean flight time.
mean_speed = sqrt(8 * kT / (pi * mass))
wall_rate = mean_speed / (2 * width)
thermal_speed = sqrt(2 * kT / mass)
crossing = width / thermal_speed
mean_flight = quad(lambda u: 2 * u * exp(-u * u) * crossing / u
                   if u > 0 else 2 * crossing, 0, 8, epsabs=0)[0]
assert abs(mean_flight * wall_rate - 1) < 1e-6

# Effective activation energy at fixed threshold.
step = 0.01
ln_hot = log(gammaincc(s, x * temperature / (temperature + step)))
ln_cold = log(gammaincc(s, x * temperature / (temperature - step)))
slope_energy = kT * temperature * (ln_hot - ln_cold) / (2 * step)
ea_full = kT * x * lead / full
ea_lead = threshold - (s - 1) * kT
assert abs(slope_energy / ea_full - 1) < 1e-5
assert abs(ea_lead - ea_full) < 0.5 * kT


# Reaction chance per wall visit: average over energy and flight time.
def reaction_chance(frequency):
    t = np.linspace(0, 1, 1201)
    excess = 40 * t**3
    y = x + excess
    density = y**(s - 1) * np.exp(-y) / factorial(s - 1)
    rate = frequency * (excess / y)**(s - 1)
    u = np.linspace(1e-6, 6, 2001)
    reacted = -np.expm1(-rate[:, None] * crossing / u[None, :])
    per_energy = simpson(2 * u * np.exp(-u * u) * reacted, x=u, axis=1)
    return simpson(density * per_energy * 120 * t**2, x=t)


assert abs(reaction_chance(1e30) / p_full - 1) < 0.01
slow = reaction_chance(1.0)
assert abs(slow / (p_one * mean_flight) - 1) < 0.01
reacting_fraction = reaction_chance(attempt) / p_full
assert 0 < reacting_fraction < 1


# Quantized oscillators, threshold measured from the ground level.
def quantum_ratio(quantum):
    first = round(x / quantum)
    n = np.arange(first, first + int(80 / quantum))
    terms = comb(n + s - 1, s - 1) * np.exp(-quantum * n + x)
    return terms.sum() * (1 - exp(-quantum))**s


for quantum in (0.5, 2.0):
    levels = np.arange(int(100 / quantum))
    single = (1 - exp(-quantum)) * np.exp(-quantum * levels)
    total = single.copy()
    for _ in range(s - 1):
        total = np.convolve(total, single)[:len(levels)]
    tail = total[round(x / quantum):].sum()
    assert abs(tail / p_one / quantum_ratio(quantum) - 1) < 1e-6
assert abs(quantum_ratio(0.001) / full - 1) < 0.005

# Other neglected effects.
gas_rate = sqrt(2) * pi * diameter**2 * pressure / kT * mean_speed
dwell = exp(binding / kT) / attempt
x_hot = x * temperature / 550.0

print("Oscillators s:", s)
print("Threshold E0/(kB T):", x)
for j in range(s):
    print(f"Term x^j/j! for j={j}: {x**j / factorial(j):.2f}")
print(f"Leading-order ratio six/one: {lead:.1f}")
print(f"Full classical ratio six/one: {full:.1f}")
print(f"Full / leading: {full / lead:.4f}")
print(f"One-oscillator chance exp(-x): {p_one:.4e}")
print(f"Six-oscillator chance, leading: {p_lead:.4e}")
print(f"Six-oscillator chance, full: {p_full:.4e}")
print(f"Six-oscillator chance, sampled: {p_sampled:.4e}")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kB T: {kT / const.e:.5f} eV")
print(f"Threshold E0: {threshold / const.e:.4f} eV")
print(f"Threshold E0 in SI: {threshold:.4e} J")
print(f"Trench width: {width * 1e6:.0f} um")
print(f"Molecular mass: {mass / const.atomic_mass:.0f} u")
print(f"Mean speed: {mean_speed:.1f} m/s")
print(f"Mean flight time: {mean_flight * 1e9:.2f} ns")
print(f"Wall-collision rate: {wall_rate:.4e} 1/s")
print(f"Activation rate, one oscillator: {wall_rate * p_one:.4e} 1/s")
print(f"Activation rate, six, leading: {wall_rate * p_lead:.1f} 1/s")
print(f"Activation rate, six, full: {wall_rate * p_full:.1f} 1/s")
print("Wall visits considered:", visits)
print(f"Expected activations, one: {visits * p_one:.3e}")
print(f"Expected activations, six, leading: {visits * p_lead:.4f}")
print(f"Expected activations, six, full: {visits * p_full:.4f}")
print(f"Effective activation energy, leading: {ea_lead / const.e:.4f} eV")
print(f"Effective activation energy, full: {ea_full / const.e:.4f} eV")
for quantum in (0.5, 2.0):
    print(f"Quantum ratio six/one, quantum {quantum} kB T "
          f"({quantum * kT / const.e * 1e3:.1f} meV): "
          f"{quantum_ratio(quantum):.0f}")
print(f"Attempt rate nu: {attempt:.0e} 1/s")
print(f"Activated molecules reacting in flight: {reacting_fraction:.3f}")
print(f"Reaction rate in flight: {wall_rate * p_full * reacting_fraction:.1f} 1/s")
print(f"Pressure: {pressure / const.torr:.1f} Torr")
print(f"Collision diameter: {diameter * 1e9:.1f} nm")
print(f"Gas-collision rate: {gas_rate:.3e} 1/s")
print(f"Gas / wall collision rate: {gas_rate / wall_rate:.3f}")
print(f"Binding energy: {binding / const.e:.1f} eV")
print(f"Adsorbed time per visit: {dwell * 1e9:.2f} ns")
print(f"Adsorbed time / flight time: {dwell / mean_flight:.4f}")
print(f"E0/(kB T) at 550 K, same E0: {x_hot:.3f}")
print(f"Leading ratio at 550 K: {leading_ratio(x_hot, s):.0f}")
print(f"Full ratio at 550 K: {full_ratio(x_hot, s):.0f}")
print("no test failed")
```

Printed output:

```
Oscillators s: 6
Threshold E0/(kB T): 20.0
Term x^j/j! for j=0: 1.00
Term x^j/j! for j=1: 20.00
Term x^j/j! for j=2: 200.00
Term x^j/j! for j=3: 1333.33
Term x^j/j! for j=4: 6666.67
Term x^j/j! for j=5: 26666.67
Leading-order ratio six/one: 26666.7
Full classical ratio six/one: 34887.7
Full / leading: 1.3083
One-oscillator chance exp(-x): 2.0612e-09
Six-oscillator chance, leading: 5.4964e-05
Six-oscillator chance, full: 7.1909e-05
Six-oscillator chance, sampled: 7.1806e-05
Temperature: 500 K
Thermal energy kB T: 0.04309 eV
Threshold E0: 0.8617 eV
Threshold E0 in SI: 1.3806e-19 J
Trench width: 10 um
Molecular mass: 100 u
Mean speed: 325.4 m/s
Mean flight time: 61.47 ns
Wall-collision rate: 1.6268e+07 1/s
Activation rate, one oscillator: 3.3531e-02 1/s
Activation rate, six, leading: 894.2 1/s
Activation rate, six, full: 1169.8 1/s
Wall visits considered: 1000
Expected activations, one: 2.061e-06
Expected activations, six, leading: 0.0550
Expected activations, six, full: 0.0719
Effective activation energy, leading: 0.6463 eV
Effective activation energy, full: 0.6587 eV
Quantum ratio six/one, quantum 0.5 kB T (21.5 meV): 14043
Quantum ratio six/one, quantum 2.0 kB T (86.2 meV): 1560
Attempt rate nu: 1e+13 1/s
Activated molecules reacting in flight: 0.338
Reaction rate in flight: 395.1 1/s
Pressure: 0.1 Torr
Collision diameter: 0.7 nm
Gas-collision rate: 1.368e+06 1/s
Gas / wall collision rate: 0.084
Binding energy: 0.4 eV
Adsorbed time per visit: 1.08 ns
Adsorbed time / flight time: 0.0175
E0/(kB T) at 550 K, same E0: 18.182
Leading ratio at 550 K: 16558
Full ratio at 550 K: 22298
no test failed
```
